**Monotonicity test for an exponential-cubic join of two pair potentials**

The program joins a ZBL potential for $r\le r_1$ to a Morse potential for $r\ge r_2$ by $e^{P(r)}$, with $P$ cubic and energy and force matched at both knots. With $A$ and $B$ the logarithmic end slopes divided by the logarithmic secant slope (all three slopes being negative), the join decreases if and only if $A+B-\sqrt{AB}\le3$. The program asserts the coefficients against a separate linear solve and the end slopes against finite differences. It asserts the criterion against sampled energies for random end data, of which 769 joins decrease and 717 do not, and for a scan of outer knots; near-marginal cases are left out. For a model vanadium pair, the join from 0.10 to 0.20 nm passes, while the one from 0.10 to 0.242 nm is positive but has a false well at 68.5 eV and a false barrier at 113.9 eV. Integrated head-on collisions are asserted to turn where the potential equals the collision energy: at 20 eV this is 0.1466 nm for the sound join and 0.2111 nm for the faulty one. The output also gives the convergence of the lattice sums and the sizes of several neglected effects.

## Program and output

```python
"""Result under test: a screened-Coulomb potential (r <= r1) and a Morse potential
(r >= r2) are joined by exp(P), P cubic, with energy and slope matched at r1 and r2.
With A, B = logarithmic end slopes divided by the logarithmic secant slope, the
join decreases if and only if A + B - sqrt(A*B) <= 3 (A, B >= 0, secant < 0).
Example: a model vanadium pair. Lengths in nm, energies in eV, times in fs.
Morse parameters are round model values: depth, inverse range, minimum distance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicHermiteSpline
from scipy.optimize import brentq, minimize_scalar

Z = 23
MASS_U = 50.94
DEPTH, INV_RANGE, R_MIN = 0.5, 13.0, 0.30
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
ZBL_LENGTH = 0.8854 * BOHR / (2 * Z**0.23)
ZBL_C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
ZBL_K = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def zbl(r):
    """Energy and slope of the universal screened-Coulomb potential."""
    r = np.asarray(r, dtype=float)
    terms = ZBL_C * np.exp(-ZBL_K * r[..., None] / ZBL_LENGTH)
    phi = terms.sum(axis=-1)
    dphi = -(terms * ZBL_K).sum(axis=-1) / ZBL_LENGTH
    pref = Z**2 * COULOMB / r
    return pref * phi, pref * (dphi - phi / r)


def morse(r):
    """Energy and slope of the equilibrium pair potential."""
    g = np.exp(-INV_RANGE * (np.asarray(r, dtype=float) - R_MIN))
    return DEPTH * (g * g - 2 * g), -2 * INV_RANGE * DEPTH * g * (g - 1)


class Join:
    def __init__(self, r1, r2):
        self.r1, self.r2, self.h = r1, r2, r2 - r1
        self.v1, d1 = (float(x) for x in zbl(r1))
        self.v2, d2 = (float(x) for x in morse(r2))
        assert self.v1 > self.v2 > 0 and d1 < 0 and d2 < 0
        self.m1, self.m2 = d1 / self.v1, d2 / self.v2
        delta = np.log(self.v2 / self.v1)
        self.secant = delta / self.h
        self.A, self.B = self.m1 / self.secant, self.m2 / self.secant
        a, b = self.h * self.m1, self.h * self.m2
        self.c = np.array([np.log(self.v1), a, 3*delta - 2*a - b, a + b - 2*delta])
        self.index = self.A + self.B - np.sqrt(self.A * self.B)

    def bridge(self, r):
        s = (np.asarray(r, dtype=float) - self.r1) / self.h
        c = self.c
        energy = np.exp(c[0] + s * (c[1] + s * (c[2] + s * c[3])))
        return energy, energy * (c[1] + s * (2*c[2] + 3*s*c[3])) / self.h

    def bridge_curvature(self, r):
        s = (r - self.r1) / self.h
        energy, slope = self.bridge(r)
        return energy * ((2*self.c[2] + 6*s*self.c[3]) / self.h**2
                         + (slope / energy)**2)

    def full(self, r):
        r = np.asarray(r, dtype=float)
        inner, outer = zbl(r), morse(r)
        middle = self.bridge(np.clip(r, self.r1, self.r2))
        return tuple(np.where(r <= self.r1, inner[i],
                     np.where(r >= self.r2, outer[i], middle[i])) for i in (0, 1))

    def samples_decrease(self, n=6001):
        energy = self.bridge(np.linspace(self.r1, self.r2, n))[0]
        return bool(np.all(np.diff(energy) < 1e-12))


good = Join(0.10, 0.20)
bad = Join(0.10, 0.242)

# Cubic coefficients against an independent linear solve in powers of r/(0.1 nm);
# end slopes against finite differences of the original potentials.
for join in (good, bad):
    x1, x2 = join.r1 / 0.1, join.r2 / 0.1
    matrix = [[x**k for k in range(4)] for x in (x1, x2)]
    matrix += [[k * x**(k - 1) if k else 0.0 for k in range(4)] for x in (x1, x2)]
    step = 1e-6
    fd1 = (zbl(join.r1 + step)[0] - zbl(join.r1 - step)[0]) / (2 * step)
    fd2 = (morse(join.r2 + step)[0] - morse(join.r2 - step)[0]) / (2 * step)
    rhs = [np.log(join.v1), np.log(join.v2), 0.1*fd1/join.v1, 0.1*fd2/join.v2]
    power = np.linalg.solve(np.array(matrix), np.array(rhs))
    r = np.linspace(join.r1, join.r2, 41)
    direct = np.exp(sum(power[k] * (r / 0.1)**k for k in range(4)))
    assert np.allclose(direct, join.bridge(r)[0], rtol=1e-6)
    for knot, value, slope in ((join.r1, join.v1, fd1), (join.r2, join.v2, fd2)):
        fd = (join.bridge(knot + step)[0] - join.bridge(knot - step)[0]) / (2*step)
        assert abs(join.bridge(knot)[0] / value - 1) < 1e-10
        assert abs(fd / slope - 1) < 1e-5

# Criterion against sampled energies for random end data (marginal cases left out,
# because a finite sample cannot resolve an arbitrarily small rise).
rng = np.random.default_rng(7)
grid = np.linspace(0, 1, 4001)
n_yes = n_no = 0
for A, B in rng.uniform(0, 5, size=(1500, 2)):
    index = A + B - np.sqrt(A * B)
    if abs(index - 3) < 0.01:
        continue
    cubic = CubicHermiteSpline([0, 1], [0, -5], [-5*A, -5*B])
    decreasing = bool(np.all(np.diff(np.exp(cubic(grid))) < 1e-13))
    assert decreasing == (index < 3)
    if max(A, B) <= 3:
        assert decreasing
    if max(A, B) > 4:
        assert not decreasing
    n_yes += decreasing
    n_no += not decreasing
assert n_yes > 100 and n_no > 100

# The two joins of the example and the limit on the outer knot.
assert good.index < 3 and good.samples_decrease()
assert bad.index > 3 and not bad.samples_decrease()
assert np.all(bad.bridge(np.linspace(bad.r1, bad.r2, 2001))[0] > 0)
assert np.all(np.diff(good.full(np.linspace(0.005, R_MIN, 6001))[0]) < 0)
r2_limit = brentq(lambda x: Join(0.10, x).index - 3, 0.22, 0.246)
for r2 in np.linspace(0.15, 0.246, 97):
    trial = Join(0.10, r2)
    if abs(trial.index - 3) > 0.005:
        assert trial.samples_decrease() == (trial.index < 3)
morse_zero = brentq(lambda x: float(morse(x)[0]), 0.20, 0.28, xtol=1e-15)
assert abs(morse_zero - (R_MIN - np.log(2) / INV_RANGE)) < 1e-12
eps = 1e-6
near = Join(0.10, morse_zero - eps)
force_zero = -float(morse(morse_zero)[1])
asymptote = near.h / (eps * np.log(near.v1 / (force_zero * eps)))
assert abs(near.B / asymptote - 1) < 1e-3

# False well and barrier: closed formula against sampled extrema.
mid = 3 - bad.A - bad.B
root = np.sqrt(mid**2 - bad.A * bad.B)
s_ext = (bad.A - mid + np.array([-root, root])) / (bad.A - 2*mid + bad.B)
r_well, r_barrier = bad.r1 + bad.h * s_ext
dense = np.linspace(bad.r1, bad.r2, 40001)
dense_v = bad.bridge(dense)[0]
turns = np.where(np.diff(np.sign(np.diff(dense_v))) != 0)[0] + 1
assert len(turns) == 2
assert np.allclose(dense[turns], [r_well, r_barrier], atol=1e-5)
v_well, v_barrier = (float(bad.bridge(x)[0]) for x in (r_well, r_barrier))


def crossings(join, energy):
    r = np.linspace(0.02, 0.30, 8001)
    excess = join.full(r)[0] - energy
    where = np.where(excess[:-1] * excess[1:] < 0)[0]
    return [brentq(lambda x: float(join.full(x)[0]) - energy, r[i], r[i+1],
                   xtol=1e-13) for i in where]


# Head-on collisions in the relative coordinate with the reduced mass.
reduced_mass = 0.5 * MASS_U * const.atomic_mass / const.e * 1e12   # eV fs^2/nm^2


def motion(join, r0, v0, time, stop=False):
    def rhs(t, y):
        return [y[1], -float(join.full(y[0])[1]) / reduced_mass]

    def turning(t, y):
        return y[1]
    turning.terminal, turning.direction = True, 1
    return solve_ivp(rhs, (0, time), [r0, v0], method="DOP853", rtol=1e-9,
                     atol=1e-12, max_step=0.5, events=turning if stop else None)


def closest_by_motion(join, energy):
    r0 = 0.6
    speed = np.sqrt(2 * (energy - float(join.full(r0)[0])) / reduced_mass)
    run = motion(join, r0, -speed, 300, stop=True)
    assert len(run.t_events[0]) == 1
    return run.y_events[0][0][0]


E_CM = 20.0
E_mid = 0.5 * (v_well + v_barrier)
close = {}
for name, join in (("good", good), ("bad", bad)):
    for energy in (E_CM, E_mid):
        points = crossings(join, energy)
        close[name, energy] = max(points)
        assert abs(closest_by_motion(join, energy) - max(points)) < 1e-5
assert len(crossings(good, E_mid)) == 1 and len(crossings(bad, E_mid)) == 3
r_start = r_well + 0.003
trapped = motion(bad, r_start, 0.0, 60)
expelled = motion(good, r_start, 0.0, 60)
assert trapped.y[0].max() < r_barrier and expelled.y[0][-1] > R_MIN

# Curvature on both sides of the knots.
step = 1e-6
curv_in = float(zbl(good.r1 + step)[1] - zbl(good.r1 - step)[1]) / (2*step)
curv_out = float(morse(good.r2 + step)[1] - morse(good.r2 - step)[1]) / (2*step)
curv_1, curv_2 = (float(good.bridge_curvature(x)) for x in (good.r1, good.r2))
for knot, value in ((good.r1, curv_1), (good.r2, curv_2)):
    fd = (good.bridge(knot + step)[1] - good.bridge(knot - step)[1]) / (2*step)
    assert abs(fd / value - 1) < 1e-5


# Bulk properties from the Morse parameters for an imposed bcc lattice,
# with a convergence test of the lattice sums.
def bcc_vectors(n):
    k = np.arange(-n, n + 1)
    corner = np.array(np.meshgrid(k, k, k)).reshape(3, -1).T.astype(float)
    points = np.vstack([corner, corner + 0.5])
    return points[np.linalg.norm(points, axis=1) > 1e-9]


def crystal(n):
    lengths = np.linalg.norm(bcc_vectors(n), axis=1)

    def energy(a):
        return 0.5 * morse(a * lengths)[0].sum()
    a = minimize_scalar(energy, bounds=(0.25, 0.36), method="bounded",
                        options={"xatol": 1e-10}).x
    d = 1e-4
    second = (energy(a + d) - 2*energy(a) + energy(a - d)) / d**2
    return a, -energy(a), 2 * second / (9 * a) * const.e * 1e18


lattice, cohesion, bulk = crystal(8)
coarse = crystal(6)
assert abs(coarse[0] - lattice) < 1e-6 and abs(coarse[1] - cohesion) < 1e-4
assert abs(coarse[2] - bulk) < 0.1
assert 0.28 < lattice < 0.32 and 4 < cohesion < 7 and 100 < bulk < 230
neighbour = np.sqrt(3) / 2 * lattice
assert neighbour > bad.r2

# Sizes of neglected effects at the chosen collision energy.
windows = [(0.08, 0.20), (0.12, 0.20), (0.10, 0.18), (0.10, 0.22)]
window_close = []
for r1, r2 in windows:
    trial = Join(r1, r2)
    assert trial.index < 3 and trial.samples_decrease()
    window_close.append(max(crossings(trial, E_CM)))
firsov = 0.8853 * BOHR / (2 * np.sqrt(Z))**(2/3)
krc = (np.array([0.190945, 0.473674, 0.335381])
       * np.exp(-np.array([0.278544, 0.637174, 1.919249]) * good.r1 / firsov)).sum()
krc_energy = Z**2 * COULOMB / good.r1 * krc
speed_au = np.sqrt(2 * (2*E_CM / HARTREE) / (MASS_U * const.atomic_mass / const.m_e))
density_au = 2 / (lattice / BOHR)**3
stopping = (8*np.pi * density_au * Z**(1/6) * Z**2 / (2 * Z**(2/3))**1.5
            * speed_au * HARTREE / BOHR)
path = 2 * (neighbour - close["good", E_CM])
vectors = lattice * bcc_vectors(5)
target = lattice * np.array([0.5, 0.5, 0.5])
others = vectors[np.linalg.norm(vectors - target, axis=1) > 1e-9]
shift = target * (1 - close["good", E_CM] / neighbour)
environment = (good.full(np.linalg.norm(others - shift, axis=1))[0].sum()
               - good.full(np.linalg.norm(others, axis=1))[0].sum())

show("Atomic number", Z, "", "d")
show("Atomic mass", MASS_U, "u", ".2f")
show("Morse depth", DEPTH, "eV", ".2f")
show("Morse inverse range", INV_RANGE, "1/nm", ".1f")
show("Morse minimum", R_MIN, "nm", ".2f")
show("ZBL screening length", ZBL_LENGTH, "nm", ".5f")
show("bcc lattice constant", lattice, "nm")
show("Cohesive energy", cohesion, "eV/atom", ".3f")
show("Bulk modulus", bulk, "GPa", ".1f")
print(f"Shifts, 6 to 8 cells: {lattice-coarse[0]:.1e} nm, "
      f"{cohesion-coarse[1]:.1e} eV, {bulk-coarse[2]:.1e} GPa")
show("Nearest-neighbour distance", neighbour, "nm")
for name, j in (("Sound", good), ("Faulty", bad)):
    print(f"{name} join r1, r2: {j.r1:.3f}, {j.r2:.3f} nm")
    print(f"{name} V1, V2: {j.v1:.4f}, {j.v2:.4f} eV")
    print(f"{name} m1, m2, secant: {j.m1:.3f}, {j.m2:.3f}, {j.secant:.3f} 1/nm")
    print(f"{name} coefficients of s^0..s^3 (V in eV):",
          ", ".join(f"{x:.5f}" for x in j.c))
    print(f"{name} A, B, index: {j.A:.4f}, {j.B:.4f}, {j.index:.4f}")
show("Sound join energy at 0.15 nm", float(good.bridge(0.15)[0]), "eV", ".3f")
show("Largest admissible r2 for r1 = 0.10 nm", r2_limit, "nm", ".5f")
show("Zero of Morse potential", morse_zero, "nm", ".5f")
print(f"False well: {r_well:.4f} nm, {v_well:.2f} eV")
print(f"False barrier: {r_barrier:.4f} nm, {v_barrier:.2f} eV")
print(f"Random joins: {n_yes} decreasing, {n_no} not decreasing")
show("Energy midway between well and barrier", E_mid, "eV", ".2f")
for energy in (E_CM, E_mid):
    print(f"Closest approach at {energy:.2f} eV, sound/faulty: "
          f"{close['good', energy]:.4f} / {close['bad', energy]:.4f} nm")
print("Turning points at midway energy, sound/faulty:",
      len(crossings(good, E_mid)), "/", len(crossings(bad, E_mid)))
show("Release distance, at rest", r_start, "nm")
print(f"Faulty join, largest distance in 60 fs: {trapped.y[0].max():.4f} nm")
print(f"Sound join, distance after 60 fs: {expelled.y[0][-1]:.3f} nm")
print(f"Curvature at r1, ZBL/join: {curv_in:.0f} / {curv_1:.0f} eV/nm^2")
print(f"Curvature at r2, join/Morse: {curv_2:.0f} / {curv_out:.0f} eV/nm^2")
for (r1, r2), value in zip(windows, window_close):
    print(f"Window {r1:.2f}-{r2:.2f} nm, approach at 20 eV: {value:.4f} nm")
show("Kr-C energy at r1", krc_energy, "eV", ".2f")
show("Kr-C minus ZBL at r1", 100 * (krc_energy / good.v1 - 1), "%", ".1f")
show("Lindhard-Scharff stopping at 40 eV lab", stopping, "eV/nm", ".2f")
show("In-and-out path", path, "nm")
show("Electronic loss estimate", stopping * path, "eV", ".2f")
show("Static environment energy change", environment, "eV", ".2f")
show("Thermal energy kT at 300 K", const.k * 300 / const.e, "eV")
print("checks complete")
```

Printed output:

```
Atomic number: 23
Atomic mass: 50.94 u
Morse depth: 0.50 eV
Morse inverse range: 13.0 1/nm
Morse minimum: 0.30 nm
ZBL screening length: 0.01139 nm
bcc lattice constant: 0.3000 nm
Cohesive energy: 5.123 eV/atom
Bulk modulus: 176.3 GPa
Shifts, 6 to 8 cells: -6.5e-10 nm, 1.1e-08 eV, -5.8e-06 GPa
Nearest-neighbour distance: 0.2598 nm
Sound join r1, r2: 0.100, 0.200 nm
Sound V1, V2: 99.6267, 3.0626 eV
Sound m1, m2, secant: -39.363, -41.575, -34.822 1/nm
Sound coefficients of s^0..s^3 (V in eV): 4.60143, -3.93631, 1.58364, -1.12950
Sound A, B, index: 1.1304, 1.1939, 1.1626
Faulty join r1, r2: 0.100, 0.242 nm
Faulty V1, V2: 99.6267, 0.1334 eV
Faulty m1, m2, secant: -39.363, -233.196, -46.593 1/nm
Faulty coefficients of s^0..s^3 (V in eV): 4.60143, -5.58956, 24.44453, -25.47112
Faulty A, B, index: 0.8448, 5.0050, 3.7935
Sound join energy at 0.15 nm: 17.957 eV
Largest admissible r2 for r1 = 0.10 nm: 0.24041 nm
Zero of Morse potential: 0.24668 nm
False well: 0.1212 nm, 68.51 eV
False barrier: 0.1697 nm, 113.87 eV
Random joins: 769 decreasing, 717 not decreasing
Energy midway between well and barrier: 91.19 eV
Closest approach at 20.00 eV, sound/faulty: 0.1466 / 0.2111 nm
Closest approach at 91.19 eV, sound/faulty: 0.1023 / 0.1864 nm
Turning points at midway energy, sound/faulty: 1 / 3
Release distance, at rest: 0.1242 nm
Faulty join, largest distance in 60 fs: 0.1242 nm
Sound join, distance after 60 fs: 1.148 nm
Curvature at r1, ZBL/join: 174366 / 185921 eV/nm^2
Curvature at r2, join/Morse: 4188 / 3931 eV/nm^2
Window 0.08-0.20 nm, approach at 20 eV: 0.1474 nm
Window 0.12-0.20 nm, approach at 20 eV: 0.1457 nm
Window 0.10-0.18 nm, approach at 20 eV: 0.1464 nm
Window 0.10-0.22 nm, approach at 20 eV: 0.1488 nm
Kr-C energy at r1: 107.09 eV
Kr-C minus ZBL at r1: 7.5 %
Lindhard-Scharff stopping at 40 eV lab: 10.95 eV/nm
In-and-out path: 0.2263 nm
Electronic loss estimate: 2.48 eV
Static environment energy change: 0.95 eV
Thermal energy kT at 300 K: 0.0259 eV
checks complete
```
